# The frequency-weighted absorption sum rule and the infrared response of low-k films: verification in Python

```python
"""
Result under test (Gaussian units, fields ~ exp(-i omega t)):
    integral_0^inf omega Im eps(omega) d omega = (pi/2) omega_p^2,
    omega_p^2 = 4 pi n e^2 / m,
n = density of all electrons, e = elementary charge, m = electron mass,
eps = permittivity. Photon energies hbar*omega are in eV, so that squared
plasma energies and sums are in eV^2. The microscopic tests use atomic units.
The film is a model in the regime of porous silica, with rough parameters.
Its shell strengths are set equal to the occupancies, although Pauli blocking
moves some strength from inner to outer shells. Its effective charges are taken
as equal in all directions. If the oxygen charge depends on direction, as in
Si-O-Si bridges, the silicon charge found here is too high by several per cent.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad


def log_integral(function, low, high, points=200001):
    """Trapezoid rule on a uniform grid in log(omega)."""
    u = np.linspace(np.log(low), np.log(high), points)
    w = np.exp(u)
    y = function(w) * w
    return (u[1] - u[0]) * (y.sum() - 0.5 * (y[0] + y[-1]))


LOW, HIGH = 1e-6, 1e9

# ---------- two interacting electrons in one dimension (atomic units) -------
spacing = 0.4
x = spacing * np.arange(-20, 21)
size = len(x)
difference = np.subtract.outer(np.arange(size), np.arange(size))
safe = np.where(difference == 0, 1, difference)
kinetic = np.where(difference == 0, np.pi**2 / 6,
                   (-1.0)**np.abs(difference) / safe**2) / spacing**2
identity = np.eye(size)
x1, x2 = [g.ravel() for g in np.meshgrid(x, x, indexing="ij")]
potential = (-2 / np.sqrt(x1**2 + 1) - 2 / np.sqrt(x2**2 + 1)
             + 1 / np.sqrt((x1 - x2)**2 + 1))
hamiltonian = (np.kron(kinetic, identity) + np.kron(identity, kinetic)
               + np.diag(potential))
energy, states = np.linalg.eigh(hamiltonian)
ground = states[:, 0]
dipole = states.T @ ((x1 + x2) * ground)
strength_sum = np.sum(2 * (energy - energy[0]) * dipole**2)
assert abs(strength_sum - 2) < 1e-4

kick = 0.01
kicked = states.T @ (np.exp(1j * kick * (x1 + x2)) * ground)


def displacement_ratio(time):
    """Summed displacement after a kick, divided by that of free electrons."""
    psi = states @ (np.exp(-1j * energy * time) * kicked)
    return np.sum(np.abs(psi)**2 * (x1 + x2)) / (2 * kick * time)


early, late = displacement_ratio(0.01), displacement_ratio(2.0)
assert abs(early - 1) < 1e-3 and late < 0.9

# ---------- a non-local potential can break the sum -------------------------
gauss = np.exp(-x**2 / 2)
gauss /= np.linalg.norm(gauss)


def oscillator_sum(nonlocal_strength):
    h = (kinetic + np.diag(x**2 / 2)
         + nonlocal_strength * np.outer(gauss, gauss))
    e, v = np.linalg.eigh(h)
    return np.sum(2 * (e - e[0]) * (v.T @ (x * v[:, 0]))**2)


local_sum, nonlocal_sum = oscillator_sum(0.0), oscillator_sum(0.2)
assert abs(local_sum - 1) < 1e-6
assert abs(nonlocal_sum - (1 - 2 * 0.2 * np.sum(x**2 * gauss**2))) < 1e-6
assert abs(nonlocal_sum - 1) > 0.1

# ---------- film: densities and plasma energy -------------------------------
mass_density, solid_density = 1.3, 2.2              # g/cm3
mass_si, mass_o = 28.085, 15.999                    # atomic mass units
electrons_per_unit = 14 + 2 * 8
unit_density = mass_density * const.N_A / (mass_si + 2 * mass_o)   # cm^-3
electron_density = electrons_per_unit * unit_density
e_esu = const.e * const.c * 10
mass_g, hbar_erg = const.m_e * 1e3, const.hbar * 1e7
erg_per_ev = const.e * 1e7


def plasma_squared(density):
    """(hbar omega_p)^2 in eV^2 for a density in cm^-3."""
    return (4 * np.pi * density * e_esu**2 / mass_g
            * (hbar_erg / erg_per_ev)**2)


plasma2 = plasma_squared(electron_density)
plasma2_si = (electron_density * 1e6 * const.e**2
              / (const.epsilon_0 * const.m_e) * (const.hbar / const.e)**2)
assert abs(plasma2 / plasma2_si - 1) < 1e-6

# ---------- film: Lorentz oscillators ---------------------------------------
ir_centre = np.array([0.056, 0.100, 0.134])         # eV
ir_step = np.array([0.45, 0.05, 0.35])              # steps in static eps
ir_width = np.array([0.005, 0.005, 0.005])          # eV
el_number = np.array([16, 8, 4, 2])                 # valence, Si L, O K, Si K
el_centre = np.array([21.0, 150.0, 700.0, 2000.0])
el_width = np.array([10.0, 100.0, 400.0, 1000.0])
ir_weight = ir_step * ir_centre**2
el_weight = el_number * plasma_squared(unit_density)
ir_plasma2 = ir_weight.sum()
full_plasma2 = plasma2 + ir_plasma2


def lorentz(w, weights, centres, widths):
    return sum(s / (c**2 - w**2 - 1j * g * w)
               for s, c, g in zip(weights, centres, widths))


def eps_ir(w):
    return lorentz(w, ir_weight, ir_centre, ir_width)


def eps_el(w):
    return lorentz(w, el_weight, el_centre, el_width)


def eps(w):
    return 1 + eps_ir(w) + eps_el(w)


def absorption(w):
    return w * eps(w).imag


full_sum = log_integral(absorption, LOW, HIGH)
loss_sum = log_integral(lambda w: absorption(w) / np.abs(eps(w))**2, LOW, HIGH)
assert abs(full_sum / (np.pi / 2 * full_plasma2) - 1) < 1e-5
assert abs(loss_sum / (np.pi / 2 * full_plasma2) - 1) < 1e-5

# A Drude conductor: resonance at zero frequency, finite static conductivity
drude_sum = log_integral(
    lambda w: w * lorentz(w, [4.0], [0.0], [0.1]).imag, LOW, HIGH)
assert abs(drude_sum / (np.pi / 2 * 4.0) - 1) < 1e-4

# ---------- dispersion relations --------------------------------------------
kk_error = 0.0
for w0 in (0.05, 0.12, 0.5, 30.0):
    at_w0 = absorption(w0)
    real_part = 1 + 2 / np.pi * log_integral(
        lambda w: (absorption(w) - at_w0) / (w**2 - w0**2), LOW, HIGH)
    kk_error = max(kk_error, abs(real_part - eps(w0).real))
assert kk_error < 1e-4

xi_values = (1.0, 100.0, 1e4, 1e6)
xi_ratios = []
for xi in xi_values:
    dispersion = 2 / np.pi * log_integral(
        lambda w: absorption(w) * xi**2 / (w**2 + xi**2), LOW, HIGH)
    direct = xi**2 * (eps_ir(1j * xi) + eps_el(1j * xi)).real
    assert abs(dispersion / direct - 1) < 1e-4
    xi_ratios.append(dispersion / full_plasma2)
assert np.all(np.diff(xi_ratios) > 0) and abs(xi_ratios[-1] - 1) < 2e-3

static_k = 1 + 2 / np.pi * log_integral(lambda w: eps(w).imag / w, LOW, HIGH)
assert abs(static_k - eps(0.0).real) < 1e-4
eps_inf = 1 + eps_el(0.0).real
ir_share_k = (static_k - eps_inf) / (static_k - 1)
ir_share_sum = ir_plasma2 / full_plasma2

# ---------- partial sums and the infrared window ----------------------------
cutoffs = (0.25, 100.0, 1e3, 1e5)
partial = [log_integral(absorption, LOW, c) for c in cutoffs]
effective_number = [2 / np.pi * p / plasma2 * electrons_per_unit
                    for p in partial]
assert np.all(np.diff(effective_number) > 0)
ir_target = np.pi / 2 * ir_plasma2
lost_tail = log_integral(lambda w: w * eps_ir(w).imag, cutoffs[0], HIGH)
electronic_tail = log_integral(lambda w: w * eps_el(w).imag, LOW, cutoffs[0])
assert abs(partial[0] / ir_target - 1) < 0.03
assert abs((partial[0] + lost_tail - electronic_tail) / ir_target - 1) < 1e-4
window = 0.5
window_ratio = (eps_inf - eps(window).real) * window**2 / ir_plasma2
assert abs(window_ratio - 1) < 0.1

# ---------- driven ions: infrared weight does not depend on springs ---------
charges = np.array([2.0, -1.0, -1.0])
masses = np.array([mass_si, mass_o, mass_o])


def bond_matrix(k12, k13, k23):
    return np.array([[k12 + k13, -k12, -k13],
                     [-k12, k12 + k23, -k23],
                     [-k13, -k23, k13 + k23]])


def ion_absorption(w, springs, friction):
    w3 = w[:, None, None]
    matrix = springs - w3**2 * np.diag(masses) - 1j * w3 * friction
    motion = np.linalg.solve(matrix, charges[:, None].astype(complex))
    return w * (motion[:, :, 0] @ charges).imag


ion_target = np.pi / 2 * np.sum(charges**2 / masses)
friction = bond_matrix(1.0, 1.5, 0.7)
ion_ratios = [log_integral(lambda w: ion_absorption(w, s, friction),
                           1e-3, 1e5, 20001) / ion_target
              for s in (bond_matrix(20, 30, 5), bond_matrix(90, 8, 12))]
assert max(abs(r - 1) for r in ion_ratios) < 1e-3

electron_mass_u = const.physical_constants["electron mass in u"][0]
charge_denominator = (plasma_squared(unit_density) * electron_mass_u
                      * (1 / mass_si + 1 / (2 * mass_o)))
charge_si = np.sqrt(ir_plasma2 / charge_denominator)
charge_si_cut = np.sqrt(2 / np.pi * partial[0] / charge_denominator)

# ---------- fields around spherical pores -----------------------------------
porosity = 1 - mass_density / solid_density


def porous(solid):
    """Maxwell Garnett permittivity: empty spheres in a solid host."""
    return (solid * (1 + 2 * porosity + 2 * solid * (1 - porosity))
            / (1 - porosity + solid * (2 + porosity)))


solid_plasma2 = 485.0
solid_ir2 = 1.5 * 0.12**2


def solid_eps(w):
    return 1 + lorentz(w, [solid_ir2, solid_plasma2], [0.12, 21.0],
                       [0.005, 1.0])


solid_inf = 1 + solid_plasma2 / 21.0**2
slope = (porous(solid_inf + 1e-4) - porous(solid_inf - 1e-4)) / 2e-4
pore_factor = slope / (1 - porosity)


def porous_absorption(w):
    return w * porous(solid_eps(w)).imag


porous_total = log_integral(porous_absorption, LOW, HIGH)
porous_total_ratio = porous_total / (
    np.pi / 2 * (1 - porosity) * (solid_plasma2 + solid_ir2))
porous_ir_ratio = log_integral(porous_absorption, LOW, 0.4) / (
    np.pi / 2 * (1 - porosity) * solid_ir2)
assert abs(porous_total_ratio - 1) < 1e-4
# Finite cutoff and oscillator tails limit this comparison to two per cent
assert abs(porous_ir_ratio / pore_factor - 1) < 0.02
assert pore_factor < 0.95
charge_si_pores = charge_si / np.sqrt(pore_factor)

# ---------- moisture as a Debye term: its sum diverges ----------------------
debye_step, debye_time = 0.1, 10e-12
debye_energy = const.hbar / debye_time / const.e


def debye_sum(cutoff):
    return log_integral(lambda w: debye_step * w**2 * debye_energy
                        / (w**2 + debye_energy**2), 1e-9, cutoff)


debye_growth = debye_sum(0.5) / debye_sum(0.25)
assert abs(debye_growth - 2) < 0.01
debye_share = debye_sum(0.25) / ir_target

# ---------- nuclear motion, relativity and retardation ----------------------
nuclear_share = (electron_mass_u * (14**2 / mass_si + 2 * 8**2 / mass_o)
                 / electrons_per_unit)
alpha = const.fine_structure
a = 14 * alpha                                     # 1s momentum over m c


def scaled_density(q):
    return 32 / np.pi * q**2 / (1 + q**2)**4


def inverse_mass_loss(q):
    root = np.sqrt(1 + (a * q)**2)
    return 1 - (root**-3 + 2 / root) / 3


norm = quad(scaled_density, 0, np.inf)[0]
core_loss = quad(lambda q: scaled_density(q) * inverse_mass_loss(q),
                 0, np.inf)[0]
assert abs(norm - 1) < 1e-8
assert abs(core_loss / (5 / 6 * a**2) - 1) < 0.1
relativistic_share = 5 / 6 * alpha**2 * (
    2 * 14**2 + 8 * (14 / 2)**2 + 4 * 8**2) / electrons_per_unit
bohr = const.physical_constants["Bohr radius"][0]
retardation = 2000 * const.e / (const.hbar * const.c) * bohr / 14

# ---------- output ----------------------------------------------------------
print(f"Two-electron model: oscillator-strength sum = {strength_sum:.6f}")
print(f"Kick displacement / free value, t=0.01 a.u. = {early:.6f}")
print(f"Kick displacement / free value, t=2 a.u. = {late:.4f}")
print(f"One electron, local potential: sum = {local_sum:.6f}")
print(f"One electron, non-local potential: sum = {nonlocal_sum:.6f}")
print(f"Film density (rough input) = {mass_density:.1f} g/cm3")
print(f"Solid density (rough input) = {solid_density:.1f} g/cm3")
print(f"SiO2 unit density = {unit_density:.4e} cm^-3")
print(f"Electron density = {electron_density:.4e} cm^-3")
print(f"Electronic plasma energy = {np.sqrt(plasma2):.3f} eV")
print(f"Electronic plasma energy squared = {plasma2:.3f} eV^2")
for c, s, g in zip(ir_centre, ir_step, ir_width):
    print(f"Vibration: centre {c:.3f} eV, step {s:.2f}, width {g:.3f} eV")
for n, c, g in zip(el_number, el_centre, el_width):
    print(f"Electrons: {n} per unit, centre {c:.0f} eV, width {g:.0f} eV")
print(f"Full sum by quadrature = {full_sum:.3f} eV^2")
print(f"(pi/2) x total squared plasma energy = "
      f"{np.pi / 2 * full_plasma2:.3f} eV^2")
print(f"Loss-function sum by quadrature = {loss_sum:.3f} eV^2")
print(f"Drude test: sum / expected = {drude_sum / (2 * np.pi):.6f}")
print(f"Largest Kramers-Kronig error in Re eps = {kk_error:.1e}")
for xi, r in zip(xi_values, xi_ratios):
    print(f"xi={xi:.0e} eV: xi^2(eps(i xi)-1)/plasma^2 = {r:.5f}")
print(f"Static permittivity k = {static_k:.4f}")
print(f"Electronic permittivity eps_inf = {eps_inf:.4f}")
print(f"Vibrational share of k-1 = {100 * ir_share_k:.1f} %")
print(f"Vibrational share of full sum = {100 * ir_share_sum:.5f} %")
for c, n in zip(cutoffs, effective_number):
    print(f"Effective electrons per unit up to {c:g} eV = {n:.4g}")
print(f"Infrared plasma energy = {1e3 * np.sqrt(ir_plasma2):.2f} meV")
print(f"Infrared weight, (pi/2) Omega_ir^2 = {ir_target:.6f} eV^2")
print(f"Partial sum up to 0.25 eV = {partial[0]:.6f} eV^2")
print(f"Vibrational tail lost = {100 * lost_tail / ir_target:.2f} %")
print(f"Electronic tail gained = {100 * electronic_tail / ir_target:.2f} %")
print(f"Window law at 0.5 eV: actual/predicted drop = {window_ratio:.4f}")
print(f"Driven ions, two spring sets: sum/expected = "
      f"{ion_ratios[0]:.5f}, {ion_ratios[1]:.5f}")
print(f"Effective Si charge, full infrared weight = {charge_si:.3f} e")
print(f"Effective Si charge, sum cut at 0.25 eV = {charge_si_cut:.3f} e")
print(f"Porosity = {100 * porosity:.1f} %")
print(f"Porous test: total sum / density-scaled = {porous_total_ratio:.5f}")
print(f"Porous test: infrared sum / density-scaled = {porous_ir_ratio:.4f}")
print(f"Pore-field factor predicted = {pore_factor:.4f}")
print(f"Effective Si charge with pore fields = {charge_si_pores:.3f} e")
print(f"Debye sum: growth when cutoff doubles = {debye_growth:.4f}")
print(f"Moisture (step 0.1, 10 ps) / infrared sum = {100*debye_share:.4f} %")
print(f"Nuclear-motion addition to full sum = {100*nuclear_share:.4f} %")
print(f"Relativistic core reduction at zero wavevector, rough = {100*relativistic_share:.3f} %")
print(f"Retardation, k x Si 1s radius at 2000 eV = {retardation:.4f}")
print("verified")
```

Printed output:

```
Two-electron model: oscillator-strength sum = 2.000000
Kick displacement / free value, t=0.01 a.u. = 0.999991
Kick displacement / free value, t=2 a.u. = 0.7190
One electron, local potential: sum = 1.000000
One electron, non-local potential: sum = 0.800000
Film density (rough input) = 1.3 g/cm3
Solid density (rough input) = 2.2 g/cm3
SiO2 unit density = 1.3030e+22 cm^-3
Electron density = 3.9090e+23 cm^-3
Electronic plasma energy = 23.216 eV
Electronic plasma energy squared = 538.987 eV^2
Vibration: centre 0.056 eV, step 0.45, width 0.005 eV
Vibration: centre 0.100 eV, step 0.05, width 0.005 eV
Vibration: centre 0.134 eV, step 0.35, width 0.005 eV
Electrons: 16 per unit, centre 21 eV, width 10 eV
Electrons: 8 per unit, centre 150 eV, width 100 eV
Electrons: 4 per unit, centre 700 eV, width 400 eV
Electrons: 2 per unit, centre 2000 eV, width 1000 eV
Full sum by quadrature = 846.652 eV^2
(pi/2) x total squared plasma energy = 846.652 eV^2
Loss-function sum by quadrature = 846.652 eV^2
Drude test: sum / expected = 0.999994
Largest Kramers-Kronig error in Re eps = 9.7e-06
xi=1e+00 eV: xi^2(eps(i xi)-1)/plasma^2 = 0.00121
xi=1e+02 eV: xi^2(eps(i xi)-1)/plasma^2 = 0.53154
xi=1e+04 eV: xi^2(eps(i xi)-1)/plasma^2 = 0.98285
xi=1e+06 eV: xi^2(eps(i xi)-1)/plasma^2 = 0.99985
Static permittivity k = 2.5084
Electronic permittivity eps_inf = 1.6584
Vibrational share of k-1 = 56.4 %
Vibrational share of full sum = 0.00152 %
Effective electrons per unit up to 0.25 eV = 0.0004519
Effective electrons per unit up to 100 eV = 15.47
Effective electrons per unit up to 1000 eV = 26.01
Effective electrons per unit up to 100000 eV = 29.97
Infrared plasma energy = 90.53 meV
Infrared weight, (pi/2) Omega_ir^2 = 0.012874 eV^2
Partial sum up to 0.25 eV = 0.012752 eV^2
Vibrational tail lost = 1.54 %
Electronic tail gained = 0.60 %
Window law at 0.5 eV: actual/predicted drop = 1.0552
Driven ions, two spring sets: sum/expected = 1.00000, 1.00000
Effective Si charge, full infrared weight = 3.527 e
Effective Si charge, sum cut at 0.25 eV = 3.510 e
Porosity = 40.9 %
Porous test: total sum / density-scaled = 1.00000
Porous test: infrared sum / density-scaled = 0.8720
Pore-field factor predicted = 0.8781
Effective Si charge with pore fields = 3.764 e
Debye sum: growth when cutoff doubles = 2.0004
Moisture (step 0.1, 10 ps) / infrared sum = 0.0128 %
Nuclear-motion addition to full sum = 0.0274 %
Relativistic core reduction at zero wavevector, rough = 0.154 %
Retardation, k x Si 1s radius at 2000 eV = 0.0383
verified
```
